**Short-range force constants and the missing LO-TO splitting**

In a cubic polar crystal with two ions per primitive cell the squared longitudinal and transverse optical frequencies differ, as q → 0, by S0 = Z²e²/(ε0 ε∞ Ω μ), whereas a short-range model makes them equal. Here Z is the ionic charge number, ε∞ the electronic permittivity, Ω the cell volume, μ the reduced mass and q the wavevector. The program builds a rocksalt model with rough MgO-like inputs and asserts that its Ewald matrix agrees with a directly summed and extrapolated 1/r³ lattice sum. It also asserts the direction-dependent limit, the missing term S0 exp(−q²/4α²) of a model damped at rate α, the sharp-cutoff law, the second-moment bound and the finite reach of local site-energy potentials. The full model gives TO = 12.0 THz and LO = 21.8 THz, while the damped model gives 12.0 THz for both. For α = 2.5 nm⁻¹ the vibrational free energy is too low by 1.09 meV per formula unit at 300 K and by 2.39 meV at 1000 K. A dispersionless estimate of this error is asserted to agree within 40% at that α and within 15% when α is halved.

## Verification by program

```python
"""Why short-range force constants give no LO-TO splitting at zero wavevector.

Result under test: in a cubic polar crystal with two ions per primitive cell
    w_LO^2 - w_TO^2 = S0 = Z^2 e^2 / (eps0 eps_inf Omega mu)  as q -> 0,
whereas every short-range model has LO = TO there. Replacing 1/r by
erfc(alpha r)/r removes S0 exp(-q^2 / 4 alpha^2) from the splitting.
Z: ion charge number; eps_inf: electronic permittivity; Omega: cell volume;
mu: reduced mass; q: wavevector; alpha: damping rate; r0: ion spacing.
The crystal is a rocksalt model with rough MgO-like inputs.
SI units are used inside, and engineering units are printed.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.special import erfc, spherical_jn

NM = 1e-9
THZ = 2 * np.pi * 1e12
MEV = 1e-3 * const.e
a = 0.42 * NM
r0 = a / 2
omega_cell = a**3 / 4
charge, eps_inf = 2.0, 3.0
m_mg, m_o = 24.3 * const.atomic_mass, 16.0 * const.atomic_mass
mu = m_mg * m_o / (m_mg + m_o)
m_cross = np.sqrt(m_mg * m_o)
w_to_target = 12.0 * THZ
strength = charge**2 * const.e**2 / (4 * np.pi * const.epsilon_0 * eps_inf)
S0 = charge**2 * const.e**2 / (const.epsilon_0 * eps_inf * omega_cell * mu)
alpha_model = 2.5 / NM
alpha_ewald = 5.0 / NM


def lattice_sites(radius):
    """Integer ion positions in units r0, origin excluded; even sum = same ion."""
    m = int(np.floor(radius))
    x = np.arange(-m, m + 1)
    n = np.stack(np.meshgrid(x, x, x, indexing="ij"), -1).reshape(-1, 3)
    n2 = (n**2).sum(1)
    n = n[(n2 > 0) & (n2 <= radius**2)]
    return n, n.sum(1) % 2 == 0


# Kernels return phi'' and phi'/r of the pair function phi(r).
def bare(d):
    return 2 / d**3, -1 / d**3


def damped(alpha):
    def kernel(d):
        g = 2 * alpha / np.sqrt(np.pi) * np.exp(-(alpha * d)**2)
        e = erfc(alpha * d)
        return (2 * e / d**3 + 2 * g / d**2 + 2 * alpha**2 * g,
                -e / d**3 - g / d**2)
    return kernel


def gaussian_weighted(eta):
    def kernel(d):
        weight = np.exp(-eta * d**2)
        return 2 * weight / d**3, -weight / d**3
    return kernel


def real_sums(kernel, radius):
    """Fourier sums of second derivatives for like and unlike ions."""
    n, even = lattice_sites(radius)
    r = n * r0
    d = np.linalg.norm(r, axis=1)
    unit = r / d[:, None]
    second, first = kernel(d)
    h = (second - first)[:, None, None] * unit[:, :, None] * unit[:, None, :]
    h = (h + first[:, None, None] * np.eye(3)).reshape(-1, 9)

    def sums(q):
        c = np.cos(q @ r.T)
        return [(c[:, s] @ h[s]).reshape(-1, 3, 3) for s in (even, ~even)]
    return sums


hkl = np.stack(np.meshgrid(*[np.arange(-6, 7)] * 3, indexing="ij"), -1)
hkl = hkl.reshape(-1, 3)
hkl = hkl[(hkl % 2 == hkl[:, :1] % 2).all(1)]
G = 2 * np.pi / a * hkl
G_sign = np.where(hkl[:, 0] % 2 == 0, 1.0, -1.0)


def reciprocal_sums(alpha):
    """The smooth remainder erf(alpha r)/r, summed in reciprocal space."""
    def sums(q):
        K = q[:, None, :] + G[None]
        k2 = (K**2).sum(-1)
        safe = np.where(k2 > 0, k2, 1.0)
        w = np.where(k2 > 0, np.exp(-k2 / (4 * alpha**2)) / safe, 0.0)
        pref = -4 * np.pi / omega_cell
        return [pref * np.matmul((K * (w * s)[..., None]).transpose(0, 2, 1), K)
                for s in (np.ones(len(G)), G_sign)]
    return sums


def coulomb_matrix(q, sums):
    same, diff = sums(q)
    same0, diff0 = sums(np.zeros((1, 3)))
    D = np.zeros((len(q), 6, 6))
    block = same0 - diff0 - same
    D[:, :3, :3] = block / m_mg
    D[:, 3:, 3:] = block / m_o
    D[:, :3, 3:] = diff / m_cross
    D[:, 3:, :3] = diff / m_cross
    return strength * D


# Madelung constant: damped sum with negligible reciprocal remainder.
n, even = lattice_sites(13)
dist = np.linalg.norm(n, axis=1)
madelung = 1 / np.sqrt(np.pi) - np.sum(
    np.where(even, 1, -1) * erfc(0.5 * dist) / dist)
odd = np.arange(1, 40, 2)
rho = np.sqrt(odd[:, None]**2 + odd[None, :]**2)
assert abs(madelung - 12 * np.pi * np.sum(np.cosh(np.pi * rho / 2)**-2.0)) < 1e-9

# Springs: zero static stress fixes B, the TO frequency fixes A.
spring_B = -madelung * strength / (6 * r0**3)
spring_A = mu * (w_to_target**2 + S0 / 3) / 2 - 2 * spring_B


def spring_matrix(q, scale=(1.0, 1.0, 1.0)):
    D = np.zeros((len(q), 6, 6))
    for axis in range(3):
        k = np.eye(3) * spring_B
        k[axis, axis] = spring_A
        k = 2 * k * scale[axis]
        c = np.cos(q[:, axis] * r0)[:, None, None]
        D[:, :3, :3] += k / m_mg
        D[:, 3:, 3:] += k / m_o
        D[:, :3, 3:] -= k * c / m_cross
        D[:, 3:, :3] -= k * c / m_cross
    return D


ewald_real = real_sums(damped(alpha_ewald), 6.5 / (alpha_ewald * r0))
ewald_recip = reciprocal_sums(alpha_ewald)
model_real = real_sums(damped(alpha_model), 6.5 / (alpha_model * r0))


def full_coulomb(q):
    return coulomb_matrix(q, ewald_real) + coulomb_matrix(q, ewald_recip)


def full_matrix(q):
    return spring_matrix(q) + full_coulomb(q)


def short_matrix(q):
    return spring_matrix(q) + coulomb_matrix(q, model_real)


# Direct 1/r^3 sum, extrapolated in its convergence factor, against Ewald.
q_test = np.array([[np.pi / a, 0, 0]])
eta = 1 / (5 * a)**2
direct = sum(weight * coulomb_matrix(
    q_test, real_sums(gaussian_weighted(f * eta), 44))
    for f, weight in ((1, 8 / 3), (2, -2.0), (4, 1 / 3)))
direct_error = np.max(np.abs(direct - full_coulomb(q_test))) / S0
assert direct_error < 5e-4

# Direction-dependent limit of the full matrix, degenerate short-range limit.
directions = np.array([[1, 0, 0], [1, 1, 0], [1, 1, 1], [1, 2, 3.0]])
directions /= np.linalg.norm(directions, axis=1)[:, None]
q_tiny = 1e-3 / NM * directions
opt_full = np.linalg.eigvalsh(full_matrix(q_tiny))[:, 3:]
opt_short = np.linalg.eigvalsh(short_matrix(q_tiny))[:, 3:]
assert np.allclose(opt_full[:, :2], w_to_target**2, rtol=1e-5)
assert np.allclose(opt_full[:, 2] - opt_full[:, 0], S0, rtol=1e-5)
assert np.allclose(opt_short, w_to_target**2, rtol=1e-5)
D_dir = full_matrix(1e-3 / NM * np.eye(3)[:2])
jump = D_dir[0, 0, 0] - D_dir[1, 0, 0]
assert abs(jump / (S0 * mu / m_mg) - 1) < 1e-5

# A noncubic short-range crystal may split, but independently of direction.
uniaxial = np.linalg.eigvalsh(spring_matrix(q_tiny, (1, 1, 1.3)))[:, 3:]
assert np.ptp(uniaxial[0]) > 0.05 * uniaxial[0].max()
assert np.allclose(uniaxial, uniaxial[0], rtol=1e-5)

# The damped force constants lack exactly the Gaussian nonanalytic term.
v = np.array([charge / np.sqrt(m_mg), -charge / np.sqrt(m_o)])
for q_size in (0.5, 2.0, 4.0):
    q = q_size / NM * directions[3:4]
    missing = (full_matrix(q) - short_matrix(q))[0]
    predicted = (const.e**2 / (const.epsilon_0 * eps_inf * omega_cell)
                 * np.kron(np.outer(v, v), np.outer(directions[3], directions[3]))
                 * np.exp(-(q_size / NM)**2 / (4 * alpha_model**2)))
    assert np.max(np.abs(missing - predicted)) < 1e-6 * S0

# Quadratic onset and the general second-moment bound.
q_pair = np.array([[0.02, 0, 0], [0.04, 0, 0]]) / NM
onset = np.ptp(np.linalg.eigvalsh(short_matrix(q_pair))[:, 3:], axis=1)
assert abs(onset[1] / onset[0] - 4) < 0.01
n, even = lattice_sites(6.5 / (alpha_model * r0))
dist = np.linalg.norm(n, axis=1) * r0
norms = np.max(np.abs(damped(alpha_model)(dist)), axis=0)
moment = np.sum(strength * norms * dist**2 / np.where(even, m_o, m_cross))
moment += 6 * max(spring_A, abs(spring_B)) * r0**2 / m_cross
D_zero = short_matrix(np.zeros((1, 3)))[0]
for q_size in (0.1, 1.0, 3.0):
    change = short_matrix(q_size / NM * directions[2:3])[0] - D_zero
    assert np.linalg.norm(change, 2) <= (q_size / NM)**2 * moment / 2
q_guaranteed = np.sqrt(S0 / (2 * moment))

# The absolute sum of bare dipolar force constants grows logarithmically.
n, even = lattice_sites(40)
dist = np.linalg.norm(n, axis=1)
octaves = [np.sum(2 / dist[(dist > R) & (dist <= 2 * R)]**3) for R in (10, 20)]
assert np.allclose(octaves, 8 * np.pi * np.log(2), rtol=0.03)

# Sharp cutoff: lattice sum against the continuum law (surface graininess ~ %).
R_index = 20.5
sharp = real_sums(bare, R_index)
polar = np.array([np.sqrt(mu / m_mg), -np.sqrt(mu / m_o)])
sharp_rows = []
for x in (1.5, 3.0, 5.0):
    D = coulomb_matrix(np.array([[x / (R_index * r0), 0, 0]]), sharp)[0]
    L, T = [polar @ D[np.ix_(s, s)] @ polar for s in ([0, 3], [1, 4])]
    law = 1 - 3 * spherical_jn(1, x) / x
    sharp_rows.append((x, (L - T) / S0, law))
    assert abs((L - T) / S0 - law) < 0.03
sharp_model = real_sums(bare, 1.2 * NM / r0)
w2_sharp = np.linalg.eigvalsh(spring_matrix(q_tiny)
                              + coulomb_matrix(q_tiny, sharp_model))[:, 3:]
assert np.allclose(w2_sharp, (opt_full[0, 2] + 2 * opt_full[0, 0]) / 3, rtol=1e-5)


# Range of force constants in site-energy and message-passing potentials.
def chain_energy(x, layers):
    size = len(x)
    d = x[:, None] - x[None, :]
    d = np.abs(d - size * np.round(d / size))
    w = np.where((d < 2.5) & ~np.eye(size, dtype=bool), (1 - (d / 2.5)**2)**2, 0)
    feature = np.ones(size)
    for _ in range(layers):
        feature = w @ feature
    return -np.sum(np.sqrt(feature))


ranges = []
for layers in (1, 2):
    reach = 0
    for j in range(1, 13):
        total = 0.0
        for s in (1, -1):
            for t in (1, -1):
                x = np.arange(24.0)
                x[0] += 0.01 * s
                x[j] += 0.01 * t
                total += s * t * chain_energy(x, layers)
        if abs(total / 4e-4) > 1e-8:
            reach = j
    ranges.append(reach)
    assert reach == 2 * layers * 2  # each layer sees two neighbours per side


# Vibrational free energy on zone meshes.
def zone_mesh(N):
    f = (np.arange(N) + 0.5) / N - 0.5
    f = np.stack(np.meshgrid(f, f, f, indexing="ij"), -1).reshape(-1, 3)
    return f @ (2 * np.pi / a * np.array([[-1, 1, 1], [1, -1, 1], [1, 1, -1]]))


def mode_free_energy(w, T):
    kT = const.k * T
    return const.hbar * w / 2 + kT * np.log1p(-np.exp(-const.hbar * w / kT))


def mesh_free_energies(N, alphas, temperatures):
    q = zone_mesh(N)
    D = full_matrix(q)
    w2, vec = np.linalg.eigh(D)
    assert w2.min() > 0
    w = np.sqrt(w2)
    F = {T: mode_free_energy(w, T).sum(1).mean() for T in temperatures}
    dF = {}
    for alpha in alphas:
        w2s = np.linalg.eigvalsh(D - coulomb_matrix(q, reciprocal_sums(alpha)))
        assert w2s.min() > 0
        for T in temperatures:
            Fs = mode_free_energy(np.sqrt(w2s), T).sum(1).mean()
            dF[alpha, T] = Fs - F[T]
    return F, dF, w, vec


def estimated_error(alpha, T):
    def integrand(y):
        w_short = np.sqrt(w_to_target**2 + S0 * (1 - np.exp(-y**2 / 4)))
        w_long = np.sqrt(w_to_target**2 + S0)
        return y**2 * (mode_free_energy(w_short, T)
                       - mode_free_energy(w_long, T)) / MEV
    value = quad(integrand, 0, 14)[0] * MEV
    return omega_cell * alpha**3 / (2 * np.pi**2) * value


temps = (300.0, 1000.0)
F, dF, w_mesh, vec = mesh_free_energies(16, (alpha_model, alpha_model / 2), temps)
_, dF_coarse, _, _ = mesh_free_energies(10, (alpha_model,), temps)
for T in temps:
    assert abs(dF_coarse[alpha_model, T] / dF[alpha_model, T] - 1) < 0.03
    # The estimate omits dispersion, which matters less for a longer range.
    for alpha, tol in ((alpha_model, 0.40), (alpha_model / 2, 0.15)):
        assert abs(estimated_error(alpha, T) / dF[alpha, T] - 1) < tol

# Sizes of neglected effects.
w_lo = np.sqrt(opt_full[0, 2])
w_to = np.sqrt(opt_full[0, 0])
q_half = 2 * alpha_model * np.sqrt(np.log(2))
q_light = w_lo / const.c
carriers = const.epsilon_0 * eps_inf * const.m_e * w_lo**2 / const.e**2
oxygen_weight = (vec[:, 3:, :]**2).sum(1)
u2 = np.mean(np.sum(const.hbar / (2 * m_o * w_mesh) * oxygen_weight
                    / np.tanh(const.hbar * w_mesh / (2 * const.k * 300)), 1)) / 3
tail = damped(alpha_model)(1.2 * NM)[0] / bare(1.2 * NM)[0]

print(f"lattice constant a = {a / NM:.2f} nm, ion spacing r0 = {r0 / NM:.2f} nm")
print(f"charge number Z = {charge:.1f}, eps_inf = {eps_inf:.1f}")
print(f"masses = {m_mg / const.atomic_mass:.1f}, {m_o / const.atomic_mass:.1f} u;"
      f" reduced mass = {mu / const.atomic_mass:.3f} u")
print(f"cell volume = {omega_cell / NM**3:.6f} nm^3")
print(f"Madelung constant = {madelung:.6f}")
print(f"springs A, B = {spring_A:.2f}, {spring_B:.2f} N/m")
print(f"sqrt(S0)/2pi = {np.sqrt(S0) / THZ:.3f} THz")
print(f"full model, q->0: TO = {w_to / THZ:.3f} THz, LO = {w_lo / THZ:.3f} THz")
print(f"same in energy: TO = {const.hbar * w_to / MEV:.2f} meV,"
      f" LO = {const.hbar * w_lo / MEV:.2f} meV")
print(f"short-range model, q->0: lowest, highest optical = "
      f"{np.sqrt(opt_short.min()) / THZ:.3f}, {np.sqrt(opt_short.max()) / THZ:.3f} THz")
print(f"relative LO error at q->0 = {100 * (1 - w_to / w_lo):.1f} %")
print(f"sharp 1.2 nm cutoff, q->0: all optical = {np.sqrt(w2_sharp[0, 0]) / THZ:.3f} THz")
print(f"damping rate alpha = {alpha_model * NM:.2f} 1/nm")
print(f"damped/bare radial force constant at 1.2 nm = {tail:.5f}")
print(f"half of S0 missing at q = {q_half * NM:.3f} 1/nm")
print(f"zone boundary X at q = {2 * np.pi / a * NM:.3f} 1/nm")
print(f"moment bound: splitting below S0/2 for q < {q_guaranteed * NM:.3f} 1/nm")
print("along [100]: q (1/nm), LO full, LO short, TO full, TO short (THz)")
for q_size in (0.001, 1.0, 2.0, 4.0, 8.0):
    q = np.array([[q_size / NM, 0, 0]])
    row = []
    for s in ([0, 3], [1, 4]):
        for D in (full_matrix(q)[0], short_matrix(q)[0]):
            row.append(np.sqrt(np.linalg.eigvalsh(D[np.ix_(s, s)])[-1]) / THZ)
    print(f"  {q_size:6.3f}  " + "  ".join(f"{value:.3f}" for value in row))
print(f"sharp cutoff R = {R_index * r0 / NM:.3f} nm: qR, lattice S/S0, law S/S0")
for x, found, law in sharp_rows:
    print(f"  {x:.1f}  {found:.4f}  {law:.4f}")
print(f"sum of 2/n^3 per doubling of radius = {octaves[0]:.3f}, {octaves[1]:.3f};"
      f" 8 pi ln2 = {8 * np.pi * np.log(2):.3f}")
print(f"force-constant reach for 1, 2 layers = {ranges[0]}, {ranges[1]} spacings")
print(f"direct sum versus Ewald, largest difference / S0 = {direct_error:.1e}")
for T in temps:
    print(f"T = {T:.0f} K: F_vib full = {F[T] / MEV:.2f} meV per formula unit")
    for alpha in (alpha_model, alpha_model / 2):
        print(f"  alpha = {alpha * NM:.2f} 1/nm: F error = {dF[alpha, T] / MEV:.4f},"
              f" estimate = {estimated_error(alpha, T) / MEV:.4f} meV per f.u.")
print(f"neglected retardation (vacuum light line): w_LO/c = {q_light * NM:.2e} 1/nm")
print(f"neglected anharmonicity: O rms displacement per axis at 300 K = "
      f"{np.sqrt(u2) / NM:.5f} nm, over r0 = {np.sqrt(u2) / r0:.4f}")
print(f"neglected carriers: screened plasma frequency = LO at {carriers * 1e-6:.2e} cm^-3"
      " (free-electron mass)")
print(f"neglected q-dependence of Z, eps_inf: (q_half r0)^2 = {(q_half * r0)**2:.3f}")
print("every check passed")
```

Running it gives:

```
lattice constant a = 0.42 nm, ion spacing r0 = 0.21 nm
charge number Z = 2.0, eps_inf = 3.0
masses = 24.3, 16.0 u; reduced mass = 9.648 u
cell volume = 0.018522 nm^3
Madelung constant = 1.747565
springs A, B = 99.67, -9.67 N/m
sqrt(S0)/2pi = 18.165 THz
full model, q->0: TO = 12.000 THz, LO = 21.771 THz
same in energy: TO = 49.63 meV, LO = 90.04 meV
short-range model, q->0: lowest, highest optical = 12.000, 12.000 THz
relative LO error at q->0 = 44.9 %
sharp 1.2 nm cutoff, q->0: all optical = 15.937 THz
damping rate alpha = 2.50 1/nm
damped/bare radial force constant at 1.2 nm = 0.00420
half of S0 missing at q = 4.163 1/nm
zone boundary X at q = 14.960 1/nm
moment bound: splitting below S0/2 for q < 0.942 1/nm
along [100]: q (1/nm), LO full, LO short, TO full, TO short (THz)
   0.001  21.771  12.000  12.000  12.000
   1.000  21.702  12.407  12.007  12.007
   2.000  21.497  13.452  12.027  12.027
   4.000  20.705  15.961  12.103  12.103
   8.000  18.006  17.290  12.347  12.347
sharp cutoff R = 4.305 nm: qR, lattice S/S0, law S/S0
  1.5  0.2081  0.2077
  3.0  0.6556  0.6543
  5.0  1.0589  1.0571
sum of 2/n^3 per doubling of radius = 17.435, 17.438; 8 pi ln2 = 17.421
force-constant reach for 1, 2 layers = 4, 8 spacings
direct sum versus Ewald, largest difference / S0 = 6.3e-06
T = 300 K: F_vib full = 93.73 meV per formula unit
  alpha = 2.50 1/nm: F error = -1.0919, estimate = -0.9544 meV per f.u.
  alpha = 1.25 1/nm: F error = -0.1230, estimate = -0.1193 meV per f.u.
T = 1000 K: F_vib full = -371.36 meV per formula unit
  alpha = 2.50 1/nm: F error = -2.3928, estimate = -1.9677 meV per f.u.
  alpha = 1.25 1/nm: F error = -0.2573, estimate = -0.2460 meV per f.u.
neglected retardation (vacuum light line): w_LO/c = 4.56e-04 1/nm
neglected anharmonicity: O rms displacement per axis at 300 K = 0.00745 nm, over r0 = 0.0355
neglected carriers: screened plasma frequency = LO at 1.76e+19 cm^-3 (free-electron mass)
neglected q-dependence of Z, eps_inf: (q_half r0)^2 = 0.764
every check passed
```
